# Strain-Induced Electric-Field Gradient at a Nucleus in a Cubic Crystal, part 2

How does strain split the spin levels of an arsenic nucleus in a flat InGaAs quantum dot? The example has strains of −1.1 %, −0.9 % and +0.9 % along the cube axes $x,y,z$.

The electric-field gradient $V_{ij}$ is the traceless part of the second derivatives, at the nucleus, of the potential of all other charges. The removed trace is $-4\pi$ times the charge density there, in atomic units. With $\rho_N$ the nuclear charge density, the orientation energy is

$$Q_{ij}=\int\rho_N(3x_ix_j-\delta_{ij}r^2)\,d^3x, \tag{5}$$

$$W=\tfrac16\sum_{ij}V_{ij}Q_{ij}. \tag{6}$$

The tensor strain $\epsilon_{ij}$ is positive for elongation, and its shear elements are half the engineering shear. Without strain, $V_{ij}=0$ at a cubic site, so a small rigid rotation has no first-order effect. For site groups Td, O and Oh, the linear response is

$$V_{xy}=2S_{44}\epsilon_{xy},\quad V_{yz}=2S_{44}\epsilon_{yz},\quad V_{zx}=2S_{44}\epsilon_{zx}. \tag{13}$$

$$V_{zz}=S_{11}\left[\epsilon_{zz}-\frac{\epsilon_{xx}+\epsilon_{yy}}{2}\right]. \tag{16}$$

The coefficient of $\epsilon_{xx}$ in $V_{zz}$ is $S_{12}=-S_{11}/2$. Groups T and Th allow an extra term, confirmed by a Th model of point charges.

The counting argument is that twofold rotations allow a coefficient only if the numbers $n_x,n_y,n_z$ of its indices $x,y,z$ are all even or all odd. The Td operation S4 sends $(x,y,z)$ to $(y,-x,-z)$.

A stretch $\epsilon$ along $\mathbf m=(1,1,1)/\sqrt3$ gives

$$V_{mm}=\frac13\sum_{ij}V_{ij}=\frac13\cdot6\cdot\frac{2S_{44}\epsilon}{3}=\frac43S_{44}\,\epsilon. \tag{20}$$

Isotropy would require $S_{44}=\frac34S_{11}$.

Four point charges $q$ at distance $R$, at the corners of a tetrahedron, give

$$V_{zz}=4q\,\frac{4R^2\epsilon_{zz}}{3R^5},\qquad S_{11}=\frac{16q}{3R^3}. \tag{21}$$

For $q=1$ and $R=2.40$ Å, $S_{11}$ is 5.56 V/Å². The measured magnitude for arsenic in GaAs is roughly 240 V/Å², about 43 times larger.

### A tetrahedral ion with its electrons

The role of the electrons can be seen in a system small enough to compute in full, the ion AlH₄⁻, whose aluminium site has symmetry Td. The level of theory is restricted Hartree–Fock with the 6-31G* basis. This leaves out electron correlation and uses a modest basis. The coefficients below are not converged with respect to the basis. Larger bases with diffuse functions and more freedom for the aluminium core give $S_{11}\approx-95$ and $S_{44}\approx116$ to $120$ V/Å², about 40 % and 26 to 30 % larger in magnitude, with the same signs. The sizes are therefore illustrative, and the digits shown serve only the symmetry tests. The Al–H distance is set to 1.65 Å, and strain moves the hydrogen nuclei in proportion to their positions, without further relaxation.

The derivatives with respect to separate strains are

$$\begin{aligned}S_{11}&=-67.68\ \text{V/Å}^2,\\ S_{12}&=33.84\ \text{V/Å}^2,\\ S_{44}&=92.32\ \text{V/Å}^2.\end{aligned} \tag{22}$$

Here $S_{12}$ was found from $V_{zz}$ under a stretch along $x$, independently of $S_{11}$. The ratio $S_{12}/S_{11}$ is −0.50000, as the symmetry argument requires.

A more demanding test applies all components together. The strain and the rotation are $h$ times the matrices

$$\begin{pmatrix}0.7&0.2&-0.3\\0.2&-0.5&0.4\\-0.3&0.4&0.6\end{pmatrix},\quad \begin{pmatrix}0&0.3&-0.2\\-0.3&0&0.5\\0.2&-0.5&0\end{pmatrix}, \tag{23}$$

with $h=\pm0.004$. Half the difference between the two gradients, divided by 0.004, is the linear response. The prediction from $S_{11}$ and $S_{44}$ alone, with the rotation ignored, misses it by at most $3.9\times10^{-5}$ of the largest predicted component. The electrons thus respond as (13) and (16) demand, and the rotation has no effect at first order.

The sign of $S_{11}$ is instructive. The four hydrogen nuclei alone are point charges with $q=1$. By (21) their contribution scales as $1/R^3$, so it is $5.56\times(2.40/1.65)^3\approx17$ V/Å². The total is −68 V/Å², and the electrons must therefore supply about −85 V/Å². In this ion they overturn the sign given by the nuclei. An estimate from the bare nuclear charges alone can fail in sign as well as in size.

The coefficients in (22) are also far from isotropic, since $S_{44}/S_{11}=-1.36$ (about $-1.23$ in larger bases) where isotropy would need $+0.75$. This ratio holds for aluminium kept at the centre. A shear pushes it off centre, and letting it move to zero force with the hydrogens held reduces $S_{44}$ to about 22 V/Å² and the ratio to about $-0.3$. By (20), a stretch along a body diagonal gives a gradient of $\frac43\times92.32=123$ V/Å² per unit strain along that diagonal, while a stretch along a cube axis gives −68 V/Å². For a general strain, the principal axes of $V$ therefore need not coincide with those of $\epsilon$.

### An electric field

A site of symmetry Td has no inversion centre, so a uniform electric field $\mathbf E$ can produce a gradient linear in the field, $V_{ij}=\sum_kR_{ijk}E_k$. The counting argument of the first half applies again, now with three indices. The numbers $n_x,n_y,n_z$ must be all even or all odd, and their sum is three. Each must therefore be one, and

$$V_{xy}=R_{14}E_z,\quad V_{yz}=R_{14}E_x,\quad V_{zx}=R_{14}E_y. \tag{24}$$

The three coefficients are equal by the threefold rotation. The operation S4 reverses both $V_{xy}$ and $E_z$, so it allows $R_{14}$. No diagonal component responds at first order, and a built-in field leaves (16) intact at that order.

For AlH₄⁻ with fixed nuclei, $R_{14}=-15.3$ Å⁻¹ and the linear response of $V_{zz}$ is zero to the printed precision. The sign belongs to the orientation in which one hydrogen lies along $(1,1,1)$. Turning the tetrahedron by 90° about $z$ reverses it. Larger bases give $-17$ to $-18.5$ Å⁻¹. In a crystal, a field also displaces the ions, which adds to $R_{14}$ but must obey (24) as well.

### From the gradient to the nuclear levels

Arsenic has nuclear spin $I=3/2$. Within the four states of this spin, the operator $Q_{ij}$ must be a symmetric traceless tensor built from the spin components $I_i$. By the Wigner–Eckart theorem there is one such form up to a factor,

$$Q_{ij}=c\left[\tfrac32(I_iI_j+I_jI_i)-\delta_{ij}I(I+1)\right]. \tag{25}$$

The quadrupole moment $Q$ is defined as the expectation value of $Q_{zz}$ in the state $m=I$. This gives $Q=c[3I^2-I(I+1)]=cI(2I-1)=3c$ for $I=3/2$, so $c=Q/3$. Insert (25) in (6). The term with $\delta_{ij}$ vanishes because $V$ has no trace. The two products $I_iI_j$ and $I_jI_i$ contribute equally because $V$ is symmetric. Hence

$$H=\frac16\cdot\frac Q3\cdot3\sum_{ij}V_{ij}I_iI_j=\frac Q6\sum_{ij}V_{ij}I_iI_j. \tag{26}$$

Let 1, 2, 3 be the principal axes of $V$, with $V_3$ the principal value of largest magnitude. Define the asymmetry $\eta=(V_1-V_2)/V_3$, labelling axes 1 and 2 so that $\eta\ge0$. Together with $V_1+V_2=-V_3$ this gives $V_1=-\frac12(1-\eta)V_3$ and $V_2=-\frac12(1+\eta)V_3$. Using $I_1^2+I_2^2=\frac{15}4-I_3^2$, we find

$$H=\frac{QV_3}{12}\left[3I_3^2-\tfrac{15}4+\eta(I_1^2-I_2^2)\right]. \tag{27}$$

The first two terms in the bracket give $+3$ for $m=\pm\frac32$ and $-3$ for $m=\pm\frac12$. For the last term, write $I_1^2-I_2^2=\frac12(I_+^2+I_-^2)$. The raising operator gives $I_+|{-\frac12}\rangle=2|\frac12\rangle$ and $I_+|\frac12\rangle=\sqrt3|\frac32\rangle$. The matrix element between $-\frac12$ and $\frac32$ is therefore $\frac12\eta\cdot2\sqrt3=\sqrt3\,\eta$. The bracket in this pair of states is

$$\begin{pmatrix}3&\sqrt3\,\eta\\\sqrt3\,\eta&-3\end{pmatrix},\qquad\text{eigenvalues }\pm3\sqrt{1+\eta^2/3}. \tag{28}$$

The pair $-\frac32,\frac12$ gives the same two values. The spectrum is two doublets, separated by

$$\Delta=\frac{|QV_3|}2\sqrt{1+\frac{\eta^2}3}. \tag{29}$$

A form without principal axes is useful when $V$ has off-diagonal elements. The sum of squares of the principal values is $V_3^2[1+\frac14(1-\eta)^2+\frac14(1+\eta)^2]=\frac32V_3^2(1+\eta^2/3)$. It equals $\text{Tr}\,V^2$, so

$$\Delta=\frac{|Q|}2\sqrt{\tfrac23\,\text{Tr}\,V^2}. \tag{30}$$

With $V$ in V/Å² and $Q$ in Å², the elementary charge that multiplies $Q$ makes $\Delta$ come out in eV.

### The arsenic nucleus in the dot

We take $S_{11}=240$ V/Å², with the positive sign, and $Q=3\times10^{-9}$ Å². Both are rough values. The strains are $\epsilon_{xx}=-0.011$, $\epsilon_{yy}=-0.009$ and $\epsilon_{zz}=0.009$, with no shear. In a wide flat layer free to expand along its normal, zero normal stress requires $C_{11}\epsilon_{zz}+C_{12}(\epsilon_{xx}+\epsilon_{yy})=0$. The chosen strains correspond to an elastic ratio $C_{12}/C_{11}=0.45$, about that of GaAs. Equation (16) and its cyclic images give

$$\begin{aligned}V_{zz}&=240\,(0.009+0.010)=4.56\ \text{V/Å}^2,\\V_{xx}&=240\,(-0.011-0)=-2.64\ \text{V/Å}^2,\\V_{yy}&=240\,(-0.009+0.001)=-1.92\ \text{V/Å}^2.\end{aligned} \tag{31}$$

Their sum is zero. In this case $V_{zz}$ is also the principal value of largest magnitude, and $\eta=(2.64-1.92)/4.56=0.16$. From (29),

$$\Delta=\tfrac12(3\times10^{-9})(4.56)(1.004)=6.9\times10^{-9}\ \text{eV}. \tag{32}$$

In other units, $V_{zz}=4.6\times10^{20}$ V/m² and the transition frequency is 1.7 MHz. The thermal energy at 4 K is $3.45\times10^{-4}$ eV, some $5\times10^4$ times larger than $\Delta$. In equilibrium at that temperature the four levels are almost equally populated, although their separation is unaffected by this.

### What the example leaves out

The ion AlH₄⁻ provides rough sizes for several neglected effects. Its gradients are multiplied by $240/67.68=3.55$, which matches the magnitude of $S_{11}$ to that of arsenic. This assumes that all responses scale together. The ion lacks the bonding, screening and ionic relaxation of the crystal, so the results below are at best orders of magnitude; those for shear and for a stretched bond depend strongly on keeping the central atom fixed. The dot strains of the example are held fixed throughout.

The full gradient $V_{zz}$ of the ion at these strains differs from its linear value by 0.4 % of the latter. For this component of the ion's gradient, the linear law is therefore adequate at these strains. The size of the correction depends on the combination of strains, and it may differ in the crystal.

Near the edge of a dot there is also shear. For $\epsilon_{xz}=0.2$ %, equation (13) gives $V_{xz}=1.3$ V/Å². This leaves $V_{zz}$ unchanged, but $\text{Tr}\,V^2$ grows by $2V_{xz}^2$, and (30) gives $\Delta=7.2\times10^{-9}$ eV, an increase of 5 %. The principal axis turns in the $xz$ plane by an angle $\alpha$ with $\tan2\alpha=2V_{xz}/(V_{zz}-V_{xx})=2.62/7.20$, or about 10° in magnitude. The component $V_{zz}$ is then no longer a principal value. With the central atom relaxed, the smaller $S_{44}$ gives $V_{xz}\approx0.3$ V/Å², an increase of $\Delta$ of about 0.3 % and a tilt of about 2.5°.

A field of 0.1 MV/cm along $z$ gives $|V_{xy}|=0.05$ V/Å². It changes $\Delta$ by about one part in ten thousand.

Alloy disorder is a different matter. In InGaAs an arsenic atom can have both indium and gallium neighbours, with unequal bond lengths. As a crude model, one of the four bonds is lengthened by 5 % and nothing else is changed. The threefold axis along that bond survives and makes the three diagonal elements equal. Since their sum is zero, each vanishes. The off-diagonal elements are equal to one another, and the scaled estimate is 13 V/Å² for each, nearly three times $V_{zz}$. With six such elements added to the tensor (31), equation (30) gives

$$\Delta=4.0\times10^{-8}\ \text{eV}, \tag{33}$$

which is 5.9 times the value in (32). In this model a single lengthened bond outweighs the mean strain of the dot, and larger bases change the factor only to about 5.5. The result is, however, very sensitive to the local geometry. If the central atom moves to zero force with the hydrogens held, a shift of about 0.04 Å toward the displaced neighbour, the unscaled off-diagonal element falls from 3.7 to roughly 0.4 V/Å², and $\Delta$ grows only by a factor of about 1.2. The model also leaves out the chemical difference between indium and gallium, so it does not fix the size of the effect in the alloy. Equation (16) does not contain this contribution, because it requires cubic symmetry at the site of the nucleus, whereas the alloy has it only on average.

### Why the cube-axis component still matters

A strong magnetic field along $z$ changes which parts of $V$ are important. Suppose that the Zeeman energy is much larger than all quadrupole energies. The states then have definite $m$ along $z$, and the first-order shift is the expectation value of (26). In such a state $\langle I_x^2\rangle=\langle I_y^2\rangle=\frac12(\frac{15}4-m^2)$, and the expectation values of $I_xI_y+I_yI_x$ and of the other symmetrized mixed products vanish. With $V_{xx}+V_{yy}=-V_{zz}$ the shift is

$$\delta E_m=\frac Q6V_{zz}\left[m^2-\tfrac12\left(\tfrac{15}4-m^2\right)\right]=\frac{QV_{zz}}{12}\left(3m^2-\tfrac{15}4\right). \tag{34}$$

Of the whole tensor, only $V_{zz}$ remains at this order. The interval between $m=\frac32$ and $m=\frac12$ changes by $QV_{zz}/2$, which is $6.8\times10^{-9}$ eV here. The shear, the electric field and the stretched bond of the estimates above have no $zz$ element at first order. They enter through second-order shifts, which decrease as the magnetic field grows. For arsenic the Zeeman interval is about $3\times10^{-8}$ eV per tesla. It reaches the splitting (33) only near 1.3 T, so the shifts from such a stretched bond become small only at fields many times larger. In that limit, with the field along a cube axis, the quadrupole shifts of the lines depend on $V_{zz}$ alone. Displacements of neighbours away from the bond direction can still produce a $zz$ element, which spreads the lines and which no magnetic field removes. The line positions give the bracket in (16) directly only where such displacements are negligible or average to zero.

### The model beside real dots

An in-plane strain of −1 % corresponds to an InGaAs dot with roughly 15 % indium on GaAs, given a lattice mismatch of about 7 % for pure InAs. Dots richer in indium can have strains of several per cent. Equation (16) then gives proportionally larger gradients, but the small nonlinear correction found above cannot be carried over to such strains. The values of $S_{11}$ and $Q$ are rough, so the result (32) deserves one significant figure. Among the assumptions examined here, local cubic symmetry in an alloy has the largest possible effect. The model gives an increase of the zero-field splitting by a factor between about 1.2 and 6, depending on whether the central atom relaxes, and the real size depends on the relaxed structure and the chemistry of the neighbours. Strain that varies over a few bond lengths, as at a sharp interface, also lowers the site symmetry, and its effect has not been estimated. Equation (16) is best suited to nuclei inside a region of uniform composition. In an alloy it describes the contribution of the mean strain, to which each nucleus adds the effect of its own surroundings. The values for the 6-31G* basis with the central atom fixed are listed in the numerical output.

## Computed results

```
SYMMETRY: independent coefficients (before, after zero trace)
  group Td: 3, 2
  group O: 3, 2
  group Oh: 3, 2
  group T: 4, 3
  group Th: 4, 3
Th model, V_zz per strain eps_xx=-eps_yy: 9.674 (model units)
POINT CHARGES
  bond length (rough GaAs): 2.40 angstrom
  S11 for four charges +e: 5.56 V/angstrom^2
  rough As S11 divided by this: 43
AlH4(-), RHF/6-31G*
  Al-H bond length: 1.65 angstrom
  raw trace/(-4 pi density) at Al: 1.00000000
  S11: -67.68 V/angstrom^2
  S12: 33.84 V/angstrom^2
  S12/S11: -0.50000
  S44: 92.32 V/angstrom^2
  general strain + rotation, largest relative error: 3.9e-05
  R14, clamped nuclei: -15.294 1/angstrom
  linear V_zz per field along z: 0.0e+00 1/angstrom
  one bond +5%: V_xy = 3.728 V/angstrom^2
  one bond +5%: V_zz = -8.8e-11 V/angstrom^2
As NUCLEUS IN A DOT
  S11 (rough input): 240 V/angstrom^2
  Q (rough input): 3.0e-09 angstrom^2
  strain xx, yy, zz: -1.10, -0.90, 0.90 %
  strain bracket for V_zz: 1.90 %
  V_xx, V_yy, V_zz: -2.640, -1.920, 4.560 V/angstrom^2
  V_zz converted: 4.560e+20 V/m^2
  asymmetry eta: 0.1579
  splitting: 6.8684e-09 eV
  splitting converted: 1.661 MHz
NEGLECTED EFFECTS (ratios from AlH4(-), scaled to As)
  scale factor: 3.546
  nonlinear change of V_zz at the dot strain: 0.39 %
  edge shear eps_xz 0.2 %: V_xz = 1.310 V/angstrom^2
    splitting with it: 7.2332e-09 eV
  field 0.1 MV/cm: V_xy = -0.0542 V/angstrom^2
    splitting with it: 6.8690e-09 eV
  one bond +5%: V_xy = V_xz = V_yz = 13.219 V/angstrom^2
    splitting with it: 4.0247e-08 eV
  thermal energy at 4 K: 3.45e-04 eV
```
